Student: A ⁵⁷Fe atom in an aluminium single crystal at 920 K changes lattice sites while its nucleus emits or absorbs a gamma photon. The transition energy belongs to the nucleus, so why should the line widen at all?

Lecturer: Because the gamma wave also carries the phase k·r, where k is its wave vector and r the site of the atom. A change of site can break that phase, at a random moment, and a wave with a broken phase contains more than one frequency. The claim is that the full width at half maximum grows by

ΔΓ = (2ħ/τ)[1 − S(k)], with S(k) = Σ W(R) cos(k·R).

Student: Then τ is the mean time between jumps and W(R) the chance of a jump by R?

Lecturer: That reading requires independent jumps. In our model the atom moves by exchanging places with a vacancy, and the same vacancy can exchange with it again before it leaves for good. The complete series of exchanges with one vacancy, at least one of them, is called an encounter. Let τ be the mean time between encounters, and let W(R) be the probability that a complete encounter leaves the net displacement R. The sum runs over all R, including R = 0, and ΣW(R) = 1.

Student: So you have moved the trouble into a new word. What do you demand of encounters?

Lecturer: Four things.
(1) They occur at the constant rate 1/τ, independently of one another.
(2) Each is so brief that it counts as instantaneous on the time scales τ and ħ/(Γ + ΔΓ), where Γ is the full width without diffusion.
(3) The crystal has inversion symmetry, so W(R) = W(−R).
(4) The resonance frequency ω₀ is the same on every site, and lattice vibrations multiply the recoil-free line by a constant.
From here on r(t) is the site position, and δ = ω − ω₀ is the detuning.

FIRST DERIVATION: THE BROKEN WAVE TRAIN

Lecturer: Let the crystal be the emitter. A nucleus excited at t = 0 sends towards the detector a wave with amplitude

exp[−iω₀t − Γt/(2ħ) − ik·r(t)], t > 0.

The intensity decays at the rate Γ/ħ, twice the rate of the amplitude. The spectrum is the mean squared modulus of the Fourier transform:

P(δ) = ∫₀^∞dt ∫₀^∞dt′ exp[iδ(t − t′) − Γ(t + t′)/(2ħ)] ⟨exp(−ik·[r(t) − r(t′)])⟩.

Student: You average a phase factor. Shouldn't you average an intensity?

Lecturer: P(δ) is an averaged intensity. Squaring the modulus produced the pair of times t and t′, and the average acts on the product of the two phases. By premise (1) that average depends on the time difference s = |t − t′| alone; call it I(s). The regions t > t′ and t < t′ give complex conjugates. With t = t′ + s in the first region,

P(δ) = 2 ∫₀^∞dt′ exp(−Γt′/ħ) · Re ∫₀^∞ds exp[iδs − Γs/(2ħ)] I(s).

The first integral equals ħ/Γ and does not contain δ, so the shape lies in the second.

Student: And I(s) needs the path of the atom, which you don't know.

Lecturer: It needs the number of encounters and their net displacements. Independent events at a constant rate obey the Poisson distribution, so the chance of n encounters within s is exp(−s/τ)(s/τ)ⁿ/n!. One encounter multiplies the mean phase factor by

Σ W(R) exp(−ik·R) = Σ W(R) cos(k·R) = S(k),

because the sine terms of R and −R cancel. Independent encounters multiply it by Sⁿ. Summing over n,

I(s) = exp(−s/τ) Σₙ (sS/τ)ⁿ/n! = exp[−(1 − S)s/τ].

Student: So the phase memory decays exponentially, on top of the decay of the nucleus.

Lecturer: The two rates add. Put A = Γ/(2ħ) + (1 − S)/τ. Then

Re ∫₀^∞ds exp(iδs − As) = A/(A² + δ²).

This Lorentzian falls to half its peak at δ = ±A. In energy the full width is therefore 2ħA = Γ + (2ħ/τ)(1 − S), and the second term is ΔΓ.

SECOND DERIVATION: THE DRIVEN ABSORBER

Student: The exponential I(s) did all the work. Can you get the width without a correlation function?

Lecturer: Now let the crystal be the absorber, lit by a steady weak plane wave of frequency ω. Let a(t) be the excitation amplitude of one nucleus. With a real coupling constant g,

da/dt = −[iω₀ + Γ/(2ħ)]a + g exp[ik·r(t) − iωt].

Measure a against the phase of the local wave: b = a exp[iωt − ik·r(t)]. Between encounters r is constant, so

db/dt = [iδ − Γ/(2ħ)]b + g.

Student: And during an encounter? The nucleus is carried to a place where the wave has another phase.

Lecturer: The amplitude a has no time to change, by premise (2), but the reference phase does. A net displacement R turns b into b exp(−ik·R). In a short time dt this happens with probability dt/τ, and R is independent of the b that came before. The mean of b therefore changes through encounters by −(dt/τ)(1 − S)⟨b⟩. Adding the steady drive and decay,

d⟨b⟩/dt = −(A − iδ)⟨b⟩ + g,

with A = Γ/(2ħ) + (1 − S)/τ, the same combination as before. Since S ≤ 1 and Γ > 0, A is positive, and ⟨b⟩ settles at g/(A − iδ).

Student: A mean amplitude is still no absorption line. A detector counts photons.

Lecturer: So we balance excitations. From the equation for a,

d|a|²/dt = −(Γ/ħ)|a|² + 2g Re b.

The first term is decay and the second is uptake from the wave. In the steady state their averages cancel, and the mean uptake rate is

2g Re⟨b⟩ = 2g²A/(A² + δ²).

Half of the peak is again reached at δ = ±A. The full width is 2ħA, and ΔΓ = (2ħ/τ)(1 − S) follows once more.

WHAT EACH ROUTE ASSUMES

Student: Both routes end in the same A. Is the second one the first in disguise?

Lecturer: They share the four premises on encounters, sites and vibrations. Beyond those they ask for different things.

The wave-train route assumes:
– the moment of excitation is unrelated to the motion of the atom;
– the emitted amplitude decays exponentially;
– the intensities of different nuclei add without interference.
It uses the distribution of the number of encounters over every interval s, and then a Fourier integral.

The absorber route assumes:
– the wave is weak enough for a linear equation in a;
– the absorber is thin enough for every nucleus to see the same incident wave;
– the wave has been on long enough for ⟨b⟩ to become steady.
It uses the chance of one encounter in one short step, and then a balance of gain and loss. It needs neither the Poisson sum nor I(s).

Student: If premise (1) fails, do both fall?

Lecturer: Both lose their justification, since the first multiplies independent phase factors and the second separates R from the earlier b. This is why single vacancy jumps may not be inserted for encounters: a jump back depends on the jump before it.

FROM ENCOUNTERS TO THE DIFFUSION COEFFICIENT

Student: Show me that the distinction changes a number. Why not insert the jump rate and be done?

Lecturer: Take an assumed encounter model on the fcc lattice. The first jump goes to any of the 12 nearest neighbours with equal probability, over the distance l. After each jump the vacancy reverses it with probability q, and otherwise it leaves for good. An encounter of n jumps then has probability (1 − q)qⁿ⁻¹. An even n brings the atom home, so

W(0) = (1 − q)(q + q³ + q⁵ + …) = q/(1 + q).

The mean number of jumps per encounter is Z = 1/(1 − q). Let C(k) be the mean of cos(k·d) over the 12 neighbour vectors d. Then

S = W(0) + [1 − W(0)]C, so ΔΓ = (2ħ/τ)[1 − W(0)](1 − C).

Student: And with single jumps, pretending they are independent?

Lecturer: The mean time between jumps is τ/Z, and the pretence gives (2ħZ/τ)(1 − C). The encounter result is smaller by the factor

f = [1 − W(0)]/Z = (1 − q)/(1 + q).

For an assumed q = 0.25 this is f = 0.600.

Student: I can measure a diffusion coefficient D, but not your q. Does q survive in the answer?

Lecturer: Displacements of independent encounters have no cross terms on average, so the mean squared displacement in time t is (t/τ)⟨R²⟩, with ⟨R²⟩ = ΣW(R)R². In three dimensions it equals 6Dt, hence τ = ⟨R²⟩/(6D), and

ΔΓ = 12ħD(1 − S)/⟨R²⟩.

In the present model ⟨R²⟩ = [1 − W(0)]l², and the factor 1 − W(0) cancels:

ΔΓ = (12ħD/l²)(1 − C).

At given D and l the width no longer depends on q.

Student: Give me a limit in which I know the answer without a lattice.

Lecturer: Let k become small. In a cubic crystal the mean of (k·R)² is k²⟨R²⟩/3, so 1 − S tends to k²⟨R²⟩/6 and ΔΓ tends to 2ħDk². That is also what the diffusion equation gives: a density wave of wave vector k decays at the rate Dk², and a rate λ added to A adds 2ħλ to the full width.

THE SINGLE CRYSTAL AND THE POLYCRYSTAL

Student: You said single crystal. Where does the direction enter?

Lecturer: Through C. With the cubic edge a₀ and l = a₀/√2, the neighbour vectors (a₀/2)(±1, ±1, 0) and their permutations give

C = (1/3)[cos(X)cos(Y) + cos(Y)cos(Z′) + cos(Z′)cos(X)],

where X, Y and Z′ are the components of k times a₀/2. For numbers we need parameters, and these are assumed for the model: a₀ = 0.4 nm, D = 10⁻¹³ m²/s at 920 K, and a photon energy E = 14000 eV. Then k = E/(ħc) = 70.9 nm⁻¹ and l = 0.283 nm. The mean time between encounters is τ = 107 ns for the q chosen above. A width is converted to a Doppler velocity by v = cΔΓ/E, with c the speed of light.

k along [100]: C = 0.298, ΔΓ = 6.93 neV, v = 0.148 mm/s
k along [111]: C = 0.110, ΔΓ = 8.78 neV, v = 0.188 mm/s
k along [110]: C = −0.323, ΔΓ = 13.1 neV, v = 0.280 mm/s

Student: The same atoms jump at the same rate, yet turning the crystal from [100] to [110] multiplies the broadening by 1.88?

Lecturer: In this model, yes. For k along [100], four of the 12 neighbour vectors are perpendicular to the beam. Jumps along them leave the phase k·r unchanged and add nothing to the width. If k·R were a multiple of 2π for every possible R, S would be 1 and the moving atom would show no diffusional broadening.

Student: Then what would a polycrystal with random grain directions show?

Lecturer: Each grain contributes a Lorentzian of its own width, so let us define the polycrystal estimate as the orientation mean of ΔΓ. The mean of cos(k·R) over all directions is sin(kR)/(kR). In the model this gives

ΔΓ(poly) = (12ħD/l²)[1 − sin(kl)/(kl)].

Here kl = 20.1, and the sine term is at most 1/(kl) in size, which is below a tenth. Dropping it leaves 12ħD/l² = 9.87 neV, against 9.41 neV with the term kept.

Student: That used encounters that end at home or on a neighbour site. What if the vacancy drags the atom farther?

Lecturer: Then return to ΔΓ = 12ħD(1 − S)/⟨R²⟩. When kR is large for every nonzero R, the orientation mean of S tends to W(0), and

ΔΓ(poly) → (12ħD/l²) · [1 − W(0)]l²/⟨R²⟩.

The last factor is l² divided by the mean squared displacement of those encounters that do displace the atom. It equals 1 when they all end on a nearest neighbour site. It is smaller than 1 when some end farther away, because l is the shortest distance between sites.

Student: So 12ħD/l² is the large-kR estimate, corrected by a factor that depends on where encounters end. And for a single crystal I keep S(k), with τ and W counted per encounter.

Lecturer: Yes, and widths along inequivalent crystal directions then test the relative weights W(R) of the nonzero displacements, because such directions can weight them differently through 1 − cos(k·R).